# The Entropy Density Required by Cattaneo Heat Conduction

A rigid, isotropic heat conductor has energy density \(u\), equilibrium temperature \(T(u)\) and heat capacity per volume \(c=du/dT>0\). Its equilibrium entropy density \(s_0(u)\) obeys \(s_0'=1/T\), where a prime means \(d/du\). The heat flux \(\mathbf q\) obeys energy balance and the Cattaneo law,

\[
\partial_t u=-\nabla\cdot\mathbf q,\qquad
\tau\,\partial_t\mathbf q+\mathbf q=-k\nabla T ,
\]

with positive conductivity \(k(u)\) and relaxation time \(\tau(u)\). The problem is to find which entropy density is compatible with this law and a nonnegative entropy production.

## (a) Does the equilibrium entropy suffice?

**Question.** Take entropy density \(s_0(u)\) and entropy flux \(\mathbf q/T\). When is the production negative?

**Solution.** The production is the rate of change of entropy density plus the divergence of its flux:

\[
\sigma_0=\frac{1}{T}\partial_t u+\nabla\cdot\frac{\mathbf q}{T}
=-\frac{\nabla\cdot\mathbf q}{T}+\frac{\nabla\cdot\mathbf q}{T}
-\frac{\mathbf q\cdot\nabla T}{T^2}
=-\frac{\mathbf q\cdot\nabla T}{T^2}.
\]

The Cattaneo law gives \(\nabla T=-(\mathbf q+\tau\partial_t\mathbf q)/k\), so

\[
\sigma_0=\frac{q^2+\tau\,\mathbf q\cdot\partial_t\mathbf q}{kT^2}.
\]

For Fourier conduction, \(\tau=0\), this is nonnegative. For \(\tau>0\) it is negative when \(\mathbf q\cdot\partial_t\mathbf q<-q^2/\tau\), that is, when the flux magnitude is falling at a relative rate above \(1/\tau\). Heat then flows from cold to hot, carried on by the memory of the flux. This suggests letting the entropy depend on \(\mathbf q\) as well as on \(u\), and leaving the entropy flux open too.

## (b) What must a more general entropy satisfy?

**Question.** Let the entropy density \(s(u,\mathbf q)\) and entropy flux \(\mathbf J(u,\mathbf q)\) be smooth local functions. Assume \(s(u,0)=s_0(u)\) and that, at fixed \(u\), \(s\) is greatest at \(\mathbf q=0\). Find the conditions for \(\sigma=\partial_t s+\nabla\cdot\mathbf J\ge0\) for all initial data.

**Solution.** Write \(s_u=\partial s/\partial u\), \(s_i=\partial s/\partial q_i\), and sum over repeated indices. The chain rule gives

\[
\sigma=s_u\partial_tu+s_i\partial_tq_i
+\frac{\partial J_i}{\partial u}\partial_iu
+\frac{\partial J_i}{\partial q_j}\partial_iq_j .
\]

Now insert \(\partial_tu=-\partial_iq_i\) and, since \(\partial_iT=\partial_iu/c\),

\[
\partial_tq_i=-\frac{q_i}{\tau}-\frac{k}{c\tau}\partial_iu .
\]

Collecting the gradients gives

\[
\sigma=\left(\frac{\partial J_i}{\partial q_j}-s_u\delta_{ij}\right)\partial_iq_j
+\left(\frac{\partial J_i}{\partial u}-\frac{k}{c\tau}s_i\right)\partial_iu
-\frac{q_is_i}{\tau}.
\]

At a chosen point and instant, the values of \(u\) and \(\mathbf q\) and all their first gradients can be prescribed independently. The production is linear in the gradients apart from the last term. If a bracket were nonzero, a large gradient of suitable sign would make \(\sigma\) negative. Hence

\[
\frac{\partial J_i}{\partial q_j}=s_u\delta_{ij},\qquad
\frac{\partial J_i}{\partial u}=\frac{k}{c\tau}s_i,\qquad
\sigma=-\frac{q_is_i}{\tau}. \tag{1}
\]

## (c) What follows for weak flux and gentle gradients?

**Question.** Let \(\mathbf q\) and all gradients be of order \(\epsilon\), and demand \(\sigma\ge0\) through order \(\epsilon^2\). Find \(s\) and \(\mathbf J\).

**Solution.** Each bracket in part (b) multiplies a gradient of order \(\epsilon\). Its parts of order zero and one in \(\mathbf q\) therefore enter \(\sigma\) at orders \(\epsilon\) and \(\epsilon^2\). The last term, \(-q_is_i/\tau\), starts at order \(\epsilon^2\), because \(s_i=0\) at \(\mathbf q=0\). The scaled gradients remain free in size and sign, so both parts of each bracket must vanish. Equations (1) thus hold through first order in \(\mathbf q\).

Since \(s_i(u,0)=0\) for every \(u\), \(s\) has no term linear in \(\mathbf q\), and \(s_u=1/T+O(q^2)\). The first condition integrates to

\[
J_i=J_i(u,0)+\frac{q_i}{T}+O(q^3).
\]

At \(\mathbf q=0\) the second condition gives \(\partial J_i(u,0)/\partial u=0\). This leftover flux is a constant vector with no divergence and may be set to zero. At first order, using \((1/T)'=-1/(cT^2)\), the second condition reads

\[
-\frac{q_i}{cT^2}=\frac{k}{c\tau}s_i
\quad\Longrightarrow\quad
s_i=-\frac{\tau}{kT^2}q_i+O(q^2).
\]

Integration from zero flux at fixed \(u\) gives

\[
\boxed{\,s=s_0(u)-\frac{\alpha}{2}q^2+O(q^3),\qquad
\alpha=\frac{\tau}{kT^2}\,},\qquad
\sigma=\frac{q^2}{kT^2}+O(\epsilon^3). \tag{2}
\]

The entropy density must fall by \(\tau q^2/(2kT^2)\) relative to equilibrium at the same energy density. The factor \(1/2\) comes from integrating a slope linear in \(q_i\). As \(\tau\to0\) at fixed \(k\), the fall vanishes and the Fourier case returns.

A numerical test followed a wave on a ring of length \(2\pi\) in units with \(c=k=\tau=1\), starting from \(T=1+0.1\cos x\) and \(q=0\). The space-averaged equilibrium entropy at one stage fell by \(6.6\times10^{-5}\) below its earlier maximum. The average of \(s_0-\alpha q^2/2\), sampled every 0.01 up to time 6, showed no fall above the numerical allowance of \(10^{-12}\) and rose by \(2.5\times10^{-3}\) in all.

## (d) Does the result hold at finite flux?

**Question.** Solve (1) without expanding in \(\mathbf q\), first in two or more dimensions and then in an example in one dimension.

**Solution.** In two or more dimensions, \(\partial J_i/\partial q_j=0\) for \(i\ne j\), so \(J_1\) depends on \(u,q_1\) alone and \(J_2\) on \(u,q_2\) alone. But

\[
\frac{\partial J_1}{\partial q_1}=s_u=\frac{\partial J_2}{\partial q_2}.
\]

The left side does not contain \(q_2\) and the right side does not contain \(q_1\). The same holds for any further components, so \(s_u\) depends on \(u\) alone and equals its zero-flux value \(1/T\). Therefore

\[
s=s_0(u)+g(\mathbf q),\qquad J_i=\frac{q_i}{T},
\]

again dropping a constant flux. The second condition in (1) becomes

\[
\frac{\partial g}{\partial q_i}=-\alpha(u)q_i .
\]

The left side is independent of \(u\), so \(\alpha\) must be constant. If it is, \(g=-\alpha q^2/2\) satisfies all the conditions, and \(\sigma=\alpha q^2/\tau=q^2/(kT^2)\) at any flux. If \(\alpha\) varies with \(u\), no smooth local entropy of the assumed kind makes the unmodified law satisfy the inequality for all data. Equation (2) is then a statement about weak flux and gentle gradients.

One dimension is less restrictive, since there are no separate components to compare. In scaled units take \(c=1\), \(T=u\) and \(\alpha=au\) with constant \(a>0\), so that \(\tau/k=au^3\). Consider

\[
s=\ln u-\frac{a}{2}uq^2,\qquad J=\frac{q}{u}-\frac{a}{6}q^3 .
\]

Then \(J_q=1/u-aq^2/2=s_u\), while \(J_u=-q/u^2\) equals \((k/\tau)s_q=-auq/(au^3)\). Both conditions hold although \(\alpha\) varies, at the price of a cubic term in the entropy flux.

## (e) What goes wrong when \(\alpha\) varies, and can it be cured?

**Question.** Find the production for \(s=s_0-\alpha(u)q^2/2\) and \(\mathbf J=\mathbf q/T\). Then find a modified flux law with nonnegative production.

**Solution.** Now \(s_u=1/T-\alpha'q^2/2\) and \(s_i=-\alpha q_i\). Hence

\[
\begin{aligned}
\sigma={}&-\left(\frac1T-\frac{\alpha'}2q^2\right)\nabla\cdot\mathbf q
+\frac{\alpha}{\tau}\mathbf q\cdot(\mathbf q+k\nabla T)\\
&+\frac{\nabla\cdot\mathbf q}{T}-\frac{\mathbf q\cdot\nabla T}{T^2}.
\end{aligned}
\]

The terms in \(\nabla\cdot\mathbf q/T\) cancel. Because \(\alpha k/\tau=1/T^2\), the terms in \(\mathbf q\cdot\nabla T\) cancel too, leaving

\[
\sigma=\frac{q^2}{kT^2}+\frac{\alpha'}2q^2\,\nabla\cdot\mathbf q .
\]

Suppose \(c\) and \(\tau/k\) are constant. Then \(\alpha\propto T^{-2}\) and \(\alpha'=-2\alpha/(cT)\). With \(kT^2\alpha=\tau\) and \(\nabla\cdot\mathbf q=-c\,\partial_tT\),

\[
\sigma=\frac{q^2}{kT^2}\left(1-\frac{\tau\nabla\cdot\mathbf q}{cT}\right)
=\frac{q^2}{kT^2}\left(1+\frac{\tau\,\partial_tT}{T}\right).
\]

The sign fails when the material cools faster than \(T/\tau\). For \(c=k=\tau=T=1\), \(q=0.1\) and \(\nabla\cdot\mathbf q=1.5\), the formula gives \(0.01(1-1.5)=-0.005\). Direct time evolution gave \(-0.00500\).

For a cure, keep this \(s\), define \(1/\theta=s_u\), and choose \(\mathbf J=\mathbf q/\theta\). Then

\[
\begin{aligned}
\sigma&=-\frac{\nabla\cdot\mathbf q}{\theta}-\alpha\mathbf q\cdot\partial_t\mathbf q
+\frac{\nabla\cdot\mathbf q}{\theta}+\mathbf q\cdot\nabla\frac1\theta\\
&=\mathbf q\cdot\left(\nabla\frac1\theta-\alpha\partial_t\mathbf q\right).
\end{aligned}
\]

Setting the bracket equal to \(\mathbf q/(kT^2)\) gives \(\sigma=q^2/(kT^2)\) without expansion. Multiplication by \(kT^2\) turns this choice into

\[
\tau\partial_t\mathbf q+\mathbf q=kT^2\nabla\frac1\theta
=-k\nabla T-\frac{kT^2}{2}\nabla(\alpha'q^2).
\]

This is one sufficient modification; the inequality alone does not single it out. Reading \(\theta\) as a temperature also requires \(1/T-\alpha'q^2/2>0\). For constant \(c\) and \(\tau/k\) this always holds, but \(s\) is then concave in \((u,\mathbf q)\) only while \(q^2<ckT^2/\tau\), so the quadratic entropy should not be used beyond that flux.

## (f) What does the fall mean for phonons?

**Question.** Let phonon mode \(i\) have angular frequency \(\omega_i\), velocity \(v_i\) along the gradient \(G=dT/dx\), and lifetime \(\tau_i\). Find the entropy fall in a weak steady flux, with modes of opposite velocity otherwise alike.

**Solution.** In the relaxation-time model the occupation shifts from its Bose value \(n_i\) by \(\delta n_i=-\tau_iv_iG\,\partial n_i/\partial T\). For volume \(V\),

\[
s=\frac{k_B}{V}\sum_i\left[(1+n_i)\ln(1+n_i)-n_i\ln n_i\right].
\]

The first derivative of each summand is \(\ln[(1+n_i)/n_i]=\hbar\omega_i/(k_BT)\). The first-order entropy change is thus the energy change divided by \(T\), which vanishes because opposite modes cancel. Occupation shifts of second order in \(G\) enter in the same way, through their energy divided by \(T\), and drop out when the entropy is compared with equilibrium at the same energy. The second derivative is \(1/(1+n_i)-1/n_i=-1/[n_i(n_i+1)]\), so

\[
\Delta s=-\frac{k_B}{2V}\sum_i\frac{(\delta n_i)^2}{n_i(n_i+1)} .
\]

Use \(\partial n_i/\partial T=\hbar\omega_in_i(n_i+1)/(k_BT^2)\), and let \(C_i=(\hbar\omega_i/V)\,\partial n_i/\partial T\) be the heat capacity of the mode per volume. Then

\[
\Delta s=-\frac{G^2}{2T^2}\sum_iC_iv_i^2\tau_i^2,\qquad
q=-kG,\qquad k=\sum_iC_iv_i^2\tau_i .
\]

Define \(\bar\tau=\sum_iC_iv_i^2\tau_i^2/k\) and replace \(G^2\) by \(q^2/k^2\):

\[
\Delta s=-\frac{\bar\tau q^2}{2kT^2}.
\]

This has the form of (2). The fall measures how far the flux orders the occupations by direction at fixed energy. The time \(\bar\tau\) is also the delay of the flux under slow driving \(e^{-i\Omega t}\), because

\[
\sum_i\frac{C_iv_i^2\tau_i}{1-i\Omega\tau_i}
=k\left(1+i\Omega\bar\tau+\cdots\right),
\]

which agrees to first order in \(\Omega\) with the Cattaneo response \(k/(1-i\Omega\tau)\) for \(\tau=\bar\tau\).

A direct Bose-entropy sum tested this in units \(k_B=\hbar=T=1\), with 40 frequencies from 0.5 to 3, speeds \(1.2-0.3\omega\) in both directions, lifetimes \(2/\omega^2\), and \(|G|=10^{-4}\). The ratio of computed fall to formula was 1.000000. The delay was 4.43, against a plain mean lifetime of 1.41, so for this set of modes the plain mean would make the fall about three times too small. That factor is set by the lowest frequency kept and grows as the cutoff is lowered. For lifetimes proportional to \(\omega^{-2}\) and a Debye density of states proportional to \(\omega^2\), \(k\) is finite but \(\sum_iC_iv_i^2\tau_i^2\) behaves as \(\int\omega^{-2}d\omega\) and diverges at low frequency. The delay then grows as \(\Omega^{-1/2}\) and the expansion above fails. A finite \(\bar\tau\) needs another process, such as boundary scattering, to limit the longest lifetimes.

## (g) How large is it near a hot spot in WSe2?

**Question.** Use rough typical values for in-plane heat flow in bulk WSe2: \(T=300\) K, \(k=40\) W/(m K), \(\tau=30\) ps and \(q_0=0.20\) MW/cm², varying over \(L=500\) nm. Find the entropy fall. Then let the temperature gradient suddenly reverse to half its former strength, and follow the entropy until the flux stops.

**Solution.** In SI units \(q_0=2\times10^9\) W/m², and

\[
\alpha=\frac{30\times10^{-12}}{40\times300^2}
=8.33\times10^{-18}\ \mathrm{m\,s/(W\,K)},
\]

\[
|\Delta s|=\tfrac12\alpha q_0^2=16.7\ \mathrm{J/(m^3K)}
=1.21\times10^{-3}\,k_B/\mathrm{nm^3}.
\]

The classical lattice heat capacity, \(18k_B\) per six-atom cell, is 2.05 J/(cm³ K). Equilibrium cooling with the same entropy loss would be \(T|\Delta s|/c=2.4\) mK. This is a measure of size, since the actual fall occurs at fixed energy.

Take \(k\) and \(\tau\) constant and the flux uniform, so that \(u\) stays fixed at the point considered. If the gradient is simply removed, \(q=q_0e^{-t/\tau}\), and the total production is

\[
\int_0^\infty\frac{q_0^2e^{-2t/\tau}}{kT^2}\,dt
=\frac{\tau q_0^2}{2kT^2}=16.7\ \mathrm{J/(m^3K)}.
\]

The initial fall is thus the entropy still to be produced as the flux dies out.

After the reversal, \(k\,dT/dx=+q_0/2\), so \(\tau\,dq/dt=-q-q_0/2\) and

\[
q=q_0\left(\tfrac32e^{-t/\tau}-\tfrac12\right).
\]

The flux stops at \(t_*=\tau\ln3=33.0\) ps. Until then heat runs from cold to hot. The equilibrium expression starts at \(-q_0^2/(2kT^2)=-5.56\times10^{11}\) W/(m³ K), and its time integral is

\[
-\frac{q_0^2\tau}{2kT^2}\left(1-\tfrac12\ln3\right)
=-7.51\ \mathrm{J/(m^3K)}.
\]

Meanwhile the flux-dependent entropy density recovers its fall of 16.67 J/(m³ K). The production is the sum, \(16.67-7.51=9.16\) J/(m³ K), which is positive.

**The real material.** The inputs are rough values, not a fit to a sample. Over 500 nm the steady gradient of 0.050 K/nm changes \(T\) by 25 K. At fixed \(\tau/k\) this changes \(\alpha\) by about 17 percent. If a third of the heat capacity belongs to the carriers, their free path along the flux is about 42 nm. With this single free path and a flux varying with wave number \(1/L\), nonlocal corrections to the flux, relative to the flux itself, are of order \((42/500)^2\approx0.7\) percent. If \(L\) is instead half a wavelength, the wave number is \(\pi/L\) and the same estimate gives about 7 percent. A spread of free paths can raise the 0.7 percent figure by an order of magnitude or more, because the longest paths weigh most. With lifetimes proportional to \(\omega^{-2}\), modes whose paths exceed \(L\) carry a sizeable share of \(k\), so the local law is not assured even at 500 nm. A hot spot only tens of nanometres wide would invalidate the local Cattaneo law. Heating at \(q_0/(cL)\approx2\times10^9\) K/s makes the variable-\(\alpha\) term in the production about 0.02 percent of \(q^2/(kT^2)\), whereas the sign failure of part (e) needs cooling at \(10^{13}\) K/s. Nondegenerate electrons at \(10^{18}\) cm⁻³ and 100 cm²/Vs, scattered by acoustic phonons, would carry about 0.02 percent of the heat. Quantum freezing of a 38 meV mode lowers its heat capacity by 16 percent, which affects the equivalent cooling but not \(|\Delta s|\) at given \(k\) and \(\tau\). Across the layers, a rough \(k=2\) W/(m K) makes the fall 20 times larger at equal \(q\) and \(\tau\). At given \(q\), \(k\) and \(T\) the fall is proportional to \(\tau\), which is only a rough value here. By part (f) the time that matters is \(\bar\tau\), which is dominated by the longest-lived modes. It can exceed 30 ps many times over and can depend on sample size, so 16.7 J/(m³ K) belongs to the single-time model and is not a prediction for a WSe2 crystal. The sudden reversal is an idealization. Conduction alone would need about 1.3 ns to change the gradient if 500 nm is half a wavelength, and \(cL^2/k\approx13\) ns for wave number \(1/L\), so the reversal would have to be imposed from outside in a time much shorter than \(\tau\), with \(u\) unchanged at the point considered. A real crystal has a spread of lifetimes, so the flux need not follow the single exponential that gave 33 ps. Part of the entropy fall can then remain when the total flux passes through zero, because the contributions of different modes cancel in the flux but not in the entropy. The full recovery found above belongs to the model with one relaxation time. The numerical output lists the remaining values.

## Computed results

```
TESTS IN SCALED UNITS
Ring: largest fall of equilibrium entropy = 6.646e-05
Ring: net rise of extended entropy = 2.503e-03
Strong divergence: production = -0.00500
Equal lifetimes: deficit/formula = 1.000000
Unequal lifetimes: deficit/formula = 1.000000
Unequal lifetimes: flux delay = 4.4322
Unequal lifetimes: plain mean = 1.4070
WSe2 EXAMPLE, ROUGH INPUTS
Temperature = 300 K
In-plane conductivity = 40 W/(m K)
Relaxation time = 30 ps
Heat flux = 0.20 MW/cm2
Length of flux variation = 500 nm
Lattice constant a = 0.328 nm
Lattice constant c = 1.30 nm
WSe2 EXAMPLE, RESULTS
Classical heat capacity = 2.052 J/(cm3 K)
Steady temperature gradient = 0.050 K/nm
Temperature drop over length = 25.0 K
Entropy coefficient alpha = 8.333e-18 m s/(W K)
Entropy deficit = 16.667 J/(m3 K)
Entropy deficit = 1.207e-03 kB/nm3
Equivalent cooling = 2.437 mK
Cattaneo wave speed = 806 m/s
Steady entropy production = 1.111e+12 W/(m3 K)
After reversal: equilibrium production = -5.556e+11 W/(m3 K)
After reversal: flux stops at = 32.96 ps
Until stop: equilibrium integral = -7.512 J/(m3 K)
Until stop: true production = 9.155 J/(m3 K)
Free decay: total production = 16.667 J/(m3 K)
SIZES OF NEGLECTED EFFECTS
Estimated x-projected free path = 41.9 nm
Nonlocal correction scale = 0.702 percent
Finite-amplitude scale = 0.0049 percent
Linearized alpha change over length = 16.7 percent
Heating rate from flux variation = 1.950e+09 K/s
Variable-alpha production scale = 0.0195 percent
Cooling rate for sign failure = 1.00e+13 K/s
Rough top phonon energy = 38 meV
Top-mode heat-capacity factor = 0.838
Assumed electron density = 1.0e+18 cm^-3
Assumed electron mobility = 100 cm2/Vs
Electronic conductivity = 0.0071 W/(m K)
Electronic share of k = 0.0178 percent
Rough cross-plane conductivity = 2.0 W/(m K)
Cross/in-plane deficit at equal q,tau = 20.0
```
